# Does a fitted time offset repair thin dry-oxide Deal-Grove kinetics?: verification in Python

```python
"""Does a fitted time offset repair thin-oxide Deal-Grove kinetics?

Result under test: for the reference growth law
    dx/dt = B/(A+2x) + C exp(-x/L),   x(0) = x0,
a Deal-Grove curve (x^2 + A x)/B = t + tau can match the thickness at one
time at most, or asymptotically, while its rate at equal thickness remains
too low by C exp(-x/L) for every tau.

x: oxide thickness (nm); t: time (min); A: nm; B: nm^2/min;
C: initial excess-rate amplitude (nm/min); L: its decay length (nm);
tau: time offset (min). Round model parameters are used.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

A, B, C, L, x0 = 160.0, 160.0, 2.0, 8.0, 1.0
t_late = 400.0


def dg_time(x):
    return (x*x + A*x)/B


def dg_thickness(t, tau):
    return 0.5*(-A + np.sqrt(A*A + 4*B*(t + tau)))


def dg_rate(x):
    return B/(A + 2*x)


def excess(x):
    return C*np.exp(-x/L)


def full_rate(x):
    return dg_rate(x) + excess(x)


def offset_gain(x_end, a=A, b=B):
    """Increase of the running offset between x0 and x_end."""
    def integrand(y):
        g = C*np.exp(-y/L)*(a + 2*y)/b
        return (a + 2*y)/b*g/(1 + g)
    return quad(integrand, x0, x_end, epsabs=1e-11, epsrel=1e-11,
                limit=200)[0]


def slope(curve, t, h=0.01):
    return (curve(t + h) - curve(t - h))/(2*h)


# Reference trajectory, integrated directly from its rate law.
solution = solve_ivp(lambda t, x: full_rate(x), (0, t_late + 1), [x0],
                     method="DOP853", rtol=1e-11, atol=1e-11,
                     max_step=0.5, dense_output=True)
assert solution.success


def x_ref(t):
    return solution.sol(t)[0]


def time_ref(x):
    return brentq(lambda t: x_ref(t) - x, 0, t_late, xtol=1e-12)


# The Deal-Grove solution, and independence of rate(x) from the offset.
for tau in (1.0, 5.0, 12.0):
    start = dg_thickness(0.0, tau)
    numeric = solve_ivp(lambda t, x: dg_rate(x), (0, 50), [start],
                        method="DOP853", rtol=1e-11, atol=1e-11)
    assert abs(numeric.y[0, -1] - dg_thickness(50.0, tau)) < 1e-7
    t_at_15 = dg_time(15.0) - tau
    measured = slope(lambda t: dg_thickness(t, tau), t_at_15)
    assert abs(measured - dg_rate(15.0)) < 1e-7

# Running offset: trajectory against quadrature, then its limit.
tau0 = dg_time(x0)
tau_inf = tau0 + offset_gain(x0 + 60*L)
for t in (1.0, 5.0, 20.0, 60.0):
    x = x_ref(t)
    assert abs(dg_time(x) - t - tau0 - offset_gain(x)) < 1e-6
time_grid = np.linspace(0, 60, 601)
running = dg_time(x_ref(time_grid)) - time_grid
assert np.all(np.diff(running) > 0)
assert abs(x_ref(t_late) - dg_thickness(t_late, tau_inf)) < 1e-6

# Thin-film closed form: error must fall as 1/A at fixed A/B.
gain_thin = L*A/B*np.log(1 + C*A/B*np.exp(-x0/L))
errors = [abs(offset_gain(x0 + 60*L, s*A, s*B) - gain_thin)
          for s in (1, 10, 100)]
assert errors[0] > errors[1] > errors[2]
assert 9 < errors[1]/errors[2] < 11

# One-parameter least-squares offset from thin-oxide thicknesses.
t_data = np.linspace(0, 30, 16)
x_data = x_ref(t_data)
fit = minimize_scalar(
    lambda tau: np.sum((dg_thickness(t_data, tau) - x_data)**2),
    bounds=(0, 30), method="bounded", options={"xatol": 1e-10})
tau_fit = fit.x
rms_fit = np.sqrt(fit.fun/len(t_data))
assert tau0 < tau_fit < tau_inf


def gap(t):
    return x_ref(t) - dg_thickness(t, tau_fit)


dense = np.linspace(0, t_late, 8001)
assert np.count_nonzero(np.diff(np.sign(gap(dense)))) == 1
t_cross = brentq(gap, 0, 30, xtol=1e-12)
x_cross = x_ref(t_cross)
slope_ref = slope(x_ref, t_cross)
slope_fit = slope(lambda t: dg_thickness(t, tau_fit), t_cross)
assert abs(slope_ref - slope_fit - excess(x_cross)) < 1e-5


def rate_gap(t):
    return full_rate(x_ref(t)) - dg_rate(dg_thickness(t, tau_fit))


# The equal-time rate error of the fitted curve reverses later.
assert rate_gap(t_cross) > 0 > rate_gap(t_late)
t_reverse = brentq(rate_gap, t_cross, t_late)
assert gap(t_reverse) > gap(t_reverse - 2)
assert gap(t_reverse) > gap(t_reverse + 2)

# Asymptotic offset: too thick and too slow at equal time.
x_inf_grid = dg_thickness(time_grid, tau_inf)
x_ref_grid = x_ref(time_grid)
assert np.all(x_inf_grid > x_ref_grid)
ref_slopes = slope(x_ref, time_grid[1:])
assert np.all(dg_rate(x_inf_grid[1:]) < ref_slopes)
assert np.all(dg_rate(x_inf_grid) < dg_rate(x_ref_grid))

# Reciprocal rates at equally spaced thicknesses, from measured slopes.
x_three = np.array([5.0, 15.0, 25.0])
inv_ref = np.array([1/slope(x_ref, time_ref(x)) for x in x_three])
inv_dg = np.array([1/slope(lambda t: dg_thickness(t, tau_fit),
                          dg_time(x) - tau_fit) for x in x_three])
bend_ref = inv_ref[0] - 2*inv_ref[1] + inv_ref[2]
bend_dg = inv_dg[0] - 2*inv_dg[1] + inv_dg[2]
assert abs(bend_dg) < 1e-6
assert bend_ref < -0.03

# Refit all three Deal-Grove parameters by regression of time on x.
design = np.column_stack([x_data**2, x_data, np.ones_like(x_data)])
coef = np.linalg.lstsq(design, t_data, rcond=None)[0]
B_free, A_free, tau_free = 1/coef[0], coef[1]/coef[0], -coef[2]
rms_time = np.sqrt(np.mean((design @ coef - t_data)**2))
x_free_late = 0.5*(-A_free + np.sqrt(
    A_free**2 + 4*B_free*(t_late + tau_free)))
assert 0 < B_free < 0.8*B
assert x_free_late < 0.95*x_ref(t_late)

# A thin target can receive a negative predicted oxidation time.
assert dg_time(5.0) - tau_inf < 0 < time_ref(5.0)

print(f"A = {A:.0f} nm; B = {B:.0f} nm^2/min; B/A = {B/A:.3f} nm/min")
print(f"C = {C:.1f} nm/min; L = {L:.1f} nm; x0 = {x0:.1f} nm")
print(f"offset of real initial oxide tau0 = {tau0:.4f} min")
print(f"asymptotic offset tau_inf = {tau_inf:.4f} min")
print(f"tau_inf - tau0: full = {tau_inf-tau0:.4f} min")
print(f"tau_inf - tau0: thin-film formula = {gain_thin:.4f} min")
print(f"fitted offset, 16 points 0-30 min = {tau_fit:.4f} min")
print(f"rms thickness error of this fit = {rms_fit:.4f} nm")
print(f"apparent x(0), tau_inf = {dg_thickness(0, tau_inf):.4f} nm")
print(f"apparent x(0), tau_fit = {dg_thickness(0, tau_fit):.4f} nm")
print("Equal thickness: x nm | DG, excess, full nm/min | missed %")
for x in (1.0, 5.0, 10.0, 20.0, 30.0):
    print(f"{x:5.1f} | {dg_rate(x):.4f} {excess(x):.4f} "
          f"{full_rate(x):.4f} | {100*excess(x)/full_rate(x):.2f}")
print("Equal time: t min | x ref, fit, inf nm | rates same nm/min")
for t in (0.0, 2.0, 5.0, 10.0, 20.0, 30.0, t_late):
    xr = x_ref(t)
    xf, xi = dg_thickness(t, tau_fit), dg_thickness(t, tau_inf)
    print(f"{t:5.0f} | {xr:.3f} {xf:.3f} {xi:.3f} | "
          f"{full_rate(xr):.4f} {dg_rate(xf):.4f} {dg_rate(xi):.4f}")
print(f"crossing: t = {t_cross:.4f} min, x = {x_cross:.4f} nm")
print(f"slopes there: ref {slope_ref:.4f}, fit {slope_fit:.4f} nm/min")
print(f"slope gap there = {slope_ref-slope_fit:.4f} nm/min")
print(f"fraction missed there = {100*(1-slope_fit/slope_ref):.2f} %")
print(f"rate error reverses at t = {t_reverse:.3f} min")
print(f"largest later thickness deficit = {gap(t_reverse):.4f} nm")
print("Time to target: x nm | ref, DG tau_fit, DG tau_inf min")
for x in (5.0, 10.0, 20.0):
    print(f"{x:5.1f} | {time_ref(x):.4f} {dg_time(x)-tau_fit:.4f} "
          f"{dg_time(x)-tau_inf:.4f}")
print("Reciprocal rate: x nm | ref, DG min/nm")
for x, ref_value, dg_value in zip(x_three, inv_ref, inv_dg):
    print(f"{x:5.1f} | {ref_value:.4f} {dg_value:.4f}")
print(f"second difference of reference = {bend_ref:.4f} min/nm")
print(f"free refit: A = {A_free:.3f} nm, B = {B_free:.3f} nm^2/min")
print(f"free refit: tau = {tau_free:.4f} min")
print(f"free refit: rms time error = {rms_time:.4f} min")
print(f"free refit: x at {t_late:.0f} min = {x_free_late:.3f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
A = 160 nm; B = 160 nm^2/min; B/A = 1.000 nm/min
C = 2.0 nm/min; L = 8.0 nm; x0 = 1.0 nm
offset of real initial oxide tau0 = 1.0063 min
asymptotic offset tau_inf = 11.3638 min
tau_inf - tau0: full = 10.3575 min
tau_inf - tau0: thin-film formula = 8.1363 min
fitted offset, 16 points 0-30 min = 7.9403 min
rms thickness error of this fit = 2.3903 nm
apparent x(0), tau_inf = 10.6543 nm
apparent x(0), tau_fit = 7.5811 nm
Equal thickness: x nm | DG, excess, full nm/min | missed %
  1.0 | 0.9877 1.7650 2.7526 | 64.12
  5.0 | 0.9412 1.0705 2.0117 | 53.21
 10.0 | 0.8889 0.5730 1.4619 | 39.20
 20.0 | 0.8000 0.1642 0.9642 | 17.03
 30.0 | 0.7273 0.0470 0.7743 | 6.07
Equal time: t min | x ref, fit, inf nm | rates same nm/min
    0 | 1.000 7.581 10.654 | 2.7526 0.9134 0.8825
    2 | 5.564 9.389 12.402 | 1.9326 0.8950 0.8658
    5 | 10.488 12.035 14.964 | 1.4232 0.8692 0.8424
   10 | 16.610 16.283 19.087 | 1.0789 0.8309 0.8074
   20 | 25.943 24.261 26.856 | 0.8332 0.7673 0.7487
   30 | 33.719 31.671 34.097 | 0.7330 0.7164 0.7012
  400 | 188.734 187.713 188.734 | 0.2977 0.2988 0.2977
crossing: t = 8.7965 min, x = 15.2779 nm
slopes there: ref 1.1359, fit 0.8396 nm/min
slope gap there = 0.2962 nm/min
fraction missed there = 26.08 %
rate error reverses at t = 40.512 min
largest later thickness deficit = 2.1193 nm
Time to target: x nm | ref, DG tau_fit, DG tau_inf min
  5.0 | 1.7140 -2.7840 -6.2075
 10.0 | 4.6619 2.6847 -0.7388
 20.0 | 13.3329 14.5597 11.1362
Reciprocal rate: x nm | ref, DG min/nm
  5.0 | 0.4971 1.0625
 15.0 | 0.8705 1.1875
 25.0 | 1.1768 1.3125
second difference of reference = -0.0671 min/nm
free refit: A = 23.464 nm, B = 62.739 nm^2/min
free refit: tau = 0.5484 min
free refit: rms time error = 0.1001 min
free refit: x at 400 min = 147.226 nm
ALL CHECKS PASSED
```
